# Artificial Dudarev +U symmetry breaking for one electron on two cerium sites: a program that tests the result

```python
"""
Result under test: for ONE electron on two equivalent orbitals (hopping -t),
the Dudarev term (U/2) sum_i (n_i - n_i^2) makes the site occupations unequal
once U > 2t, although the exact ground state is symmetric for every U.
Symbols (energies in eV):
  t   hopping            U   Dudarev parameter (U - J)
  K   curvature of the base functional, (K/2) sum_i (n_i^2 - n_i)
  w   U - K, net correction       m   n_1 - n_2, site imbalance
  EP  lattice relaxation energy of a fully localised electron
  x_i scaled lattice distortion at site i, energy EP*(x_i^2 - 2 x_i n_i)
"""
import numpy as np
from scipy.constants import k as k_boltz, e as e_charge
from scipy.optimize import minimize, minimize_scalar, brentq

rng = np.random.default_rng(4)


def functional(theta, t, U, K=0.0, EP=0.0, x1=0.0, x2=0.0):
    """Energy of the orbital cos(theta)|1> + sin(theta)|2>."""
    c1, c2 = np.cos(theta), np.sin(theta)
    n1, n2 = c1**2, c2**2
    base = -2*t*c1*c2 + K/2*(n1**2 - n1 + n2**2 - n2)
    plus_u = U/2*(n1 - n1**2 + n2 - n2**2)
    lattice = EP*(x1**2 - 2*x1*n1 + x2**2 - 2*x2*n2)
    return base + plus_u + lattice


def lowest(t, U, **kw):
    """Global minimum over the orbital angle: energy and |m|."""
    grid = np.linspace(-0.1, np.pi/2 + 0.1, 4001)
    best = grid[np.argmin(functional(grid, t, U, **kw))]
    step = grid[1] - grid[0]
    r = minimize_scalar(lambda a: functional(a, t, U, **kw),
                        bounds=(best - 2*step, best + 2*step),
                        method="bounded", options={"xatol": 1e-11})
    return r.fun, abs(np.cos(2*r.x))


def predicted(t, w):
    if w <= 2*t:
        return -t + w/4, 0.0
    return -t**2/w, np.sqrt(1 - (2*t/w)**2)


# ---- exact many-electron reference in Fock space ---------------------------
def fock_operators():
    lower = np.array([[0., 1.], [0., 0.]])
    sign, one = np.diag([1., -1.]), np.eye(2)
    ops = []
    for j in range(4):                      # order: 1up, 2up, 1down, 2down
        op = np.eye(1)
        for i in range(4):
            op = np.kron(op, sign if i < j else lower if i == j else one)
        ops.append(op)
    return ops


def exact_sector(t, U, n_up, n_down):
    a = fock_operators()
    n = [op.T @ op for op in a]
    H = U*(n[0] @ n[2] + n[1] @ n[3])
    for i, j in ((0, 1), (2, 3)):
        H = H - t*(a[i].T @ a[j] + a[j].T @ a[i])
    up, down = np.diag(n[0] + n[1]), np.diag(n[2] + n[3])
    keep = np.where((np.abs(up - n_up) < 1e-9)
                    & (np.abs(down - n_down) < 1e-9))[0]
    val, vec = np.linalg.eigh(H[np.ix_(keep, keep)])
    imbalance = np.diag(n[0] + n[2] - n[1] - n[3])[keep]
    return val[0], np.sum(vec[:, 0]**2*imbalance)


t, U, K, EP, T = 0.1, 5.0, 4.5, 1.0, 300.0
for u in (0.0, 0.15, 1.0, U):
    e1, m1 = exact_sector(t, u, 1, 0)
    assert abs(e1 + t) < 1e-12 and abs(m1) < 1e-10
e_exact, m_exact = exact_sector(t, U, 1, 0)
e_two, _ = exact_sector(t, U, 1, 1)
assert abs(e_two - (U - np.sqrt(U**2 + 16*t**2))/2) < 1e-10

# ---- minimum of the +U functional, and its threshold -----------------------
for u in (0.05, 0.15, 0.19, 0.21, 0.3, 1.0, U):
    for k in (0.0, 0.1):
        got, want = lowest(t, u, K=k), predicted(t, u - k)
        assert abs(got[0] - want[0]) < 1e-9
        # Exactly at threshold the energy rises only as t*m^4/8, so rounding
        # of 1e-16 eV already leaves m uncertain by a few 1e-4.
        at_threshold = abs(u - k - 2*t) < 1e-9
        assert abs(got[1] - want[1]) < (1e-3 if at_threshold else 1e-5)


def curvature(u, k=0.0, h=1e-3):
    f = [functional(np.pi/4 + d, t, u, K=k) for d in (-h, 0, h)]
    return (f[0] - 2*f[1] + f[2])/h**2


u_threshold = brentq(curvature, 0.01, 1.0)
u_threshold_k = brentq(lambda u: curvature(u, K), K, K + 1)
assert abs(u_threshold - 2*t) < 1e-5
assert abs(u_threshold_k - K - 2*t) < 1e-4

# Mixed and complex density matrices must not lie below the predicted minimum.
vec = rng.normal(size=(30000, 3))
vec *= (rng.random(30000)**(1/3)/np.linalg.norm(vec, axis=1))[:, None]
rho = np.zeros((30000, 2, 2), complex)
rho[:, 0, 0], rho[:, 1, 1] = (1 + vec[:, 2])/2, (1 - vec[:, 2])/2
rho[:, 0, 1] = (vec[:, 0] - 1j*vec[:, 1])/2
rho[:, 1, 0] = rho[:, 0, 1].conj()
hop = np.array([[0, -t], [-t, 0]])
occ = np.real(np.einsum("kii->ki", rho))
for u in (0.1, 0.3, 1.0):
    e_mixed = (np.real(np.einsum("ij,kji->k", hop, rho))
               + u/2*np.sum(occ - occ**2, axis=1))
    assert e_mixed.min() >= predicted(t, u)[0] - 1e-12


# ---- self-consistent orbital equation --------------------------------------
def scf(u, m, cycles):
    for _ in range(cycles):
        n = np.array([1 + m, 1 - m])/2
        levels, orb = np.linalg.eigh(hop + np.diag(u*(0.5 - n)))
        m = orb[0, 0]**2 - orb[1, 0]**2
    return m, levels[1] - levels[0]


growth = scf(U, 1e-5, 1)[0]/1e-5
assert abs(growth/(U/(2*t)) - 1) < 1e-5
m_scf, split_scf = scf(U, 0.01, 200)
m_low, split_low = scf(0.18, 0.01, 600)
e_broken, m_broken = lowest(t, U)
assert abs(m_scf - m_broken) < 1e-6 and abs(split_scf - U) < 1e-9
assert abs(m_low) < 1e-8 and abs(split_low - 2*t) < 1e-9
e_symmetric = functional(np.pi/4, t, U)
gain = e_symmetric - e_broken
assert abs(gain - (U - 2*t)**2/(4*U)) < 1e-9

# ---- second orbital on each site -------------------------------------------
D, cross = 0.3, 0.1
A = np.diag([0.0, D])
hop2 = np.array([[t, cross], [cross, t]])
H4 = np.block([[A, -hop2], [-hop2, A]])
Z = np.diag([1., 1., -1., -1.])
ev, orb4 = np.linalg.eigh(H4)
couplings = orb4[:, 1:].T @ Z @ orb4[:, 0]
chi = 2*np.sum(couplings**2/(ev[1:] - ev[0]))
u_two_orbital = 2/chi


def energy4(c, u):
    c = c/np.linalg.norm(c)
    total = c @ H4 @ c
    for block in (c[:2], c[2:]):
        n = np.outer(block, block)
        total += u/2*np.trace(n - n @ n)
    return total


def imbalance4(u):
    runs = []
    for _ in range(8):
        r = minimize(energy4, rng.normal(size=4), args=(u,),
                     method="BFGS", options={"gtol": 1e-8})
        c = r.x/np.linalg.norm(r.x)
        runs.append((r.fun, abs(c @ Z @ c)))
    return min(runs)[1]


assert imbalance4(0.95*u_two_orbital) < 1e-3
assert imbalance4(1.05*u_two_orbital) > 0.1


# ---- electronic temperature ------------------------------------------------
# Canonical ensemble with exactly one electron. Fermi-Dirac occupations fix only
# the average number and give a higher threshold.
def thermal_imbalance(u, kt):
    def parts(a):
        length = np.hypot(*a) + 1e-15
        r = np.tanh(length)
        return r, a*r/length

    def free_energy(a):
        r, (x, z) = parts(a)
        p = np.clip(np.array([1 + r, 1 - r])/2, 1e-300, 1)
        return -t*x + u/4*(1 - z**2) + kt*np.sum(p*np.log(p))
    r = minimize(free_energy, [0.8, 0.4], method="BFGS",
                 options={"gtol": 1e-8})
    return abs(parts(r.x)[1][1])


u_hot = 2*t/np.tanh(1.0)                    # test case with kT equal to t
assert thermal_imbalance(0.97*u_hot, t) < 1e-3
assert thermal_imbalance(1.03*u_hot, t) > 0.1
kt = k_boltz*T/e_charge
u_thermal = 2*t/np.tanh(t/kt)


# ---- movable lattice -------------------------------------------------------
def relaxed(hopping, w, ep):
    r = minimize(lambda p: functional(p[0], hopping, w, EP=ep,
                                      x1=p[1], x2=p[2]),
                 [0.3, 0.8, 0.2], method="BFGS", options={"gtol": 1e-8})
    return r.fun, abs(np.cos(2*r.x[0]))


assert relaxed(1.0, 0.6, (0.97*2 - 0.6)/2)[1] < 1e-3
assert relaxed(1.0, 0.6, (1.03*2 - 0.6)/2)[1] > 0.1


def hop_barrier(w):
    path = [lowest(t, w, EP=EP, x1=0.5 + d, x2=0.5 - d)[0]
            for d in np.linspace(0, 0.5, 26)]
    assert np.argmax(path) == 0             # midpoint is the top of the path
    return path[0] - relaxed(t, w, EP)[0]


w = U - K
barrier_true, barrier_u = hop_barrier(0.0), hop_barrier(w)
m_lattice = relaxed(t, 0.0, EP)[1]
assert abs(m_lattice - np.sqrt(1 - (t/EP)**2)) < 1e-5
assert abs(barrier_true - (EP - t)**2/(2*EP)) < 1e-7
assert abs(barrier_u - (EP/2 - t**2/w + t**2/(w + 2*EP))) < 1e-7

# ---- numbers for the text --------------------------------------------------
print(f"Input hopping t = {t:.3f} eV")
print(f"Input Dudarev U = {U:.3f} eV")
print(f"Input base curvature K (when included) = {K:.3f} eV")
print(f"Input lattice relaxation EP = {EP:.3f} eV")
print(f"Input temperature = {T:.0f} K, kT = {kt:.5f} eV")
print(f"Threshold U from energy curvature, K=0 = {u_threshold:.4f} eV")
print(f"Threshold U with K included = {u_threshold_k:.4f} eV")
print(f"Exact one-electron energy = {e_exact:.4f} eV")
print(f"Exact one-electron |m| = {abs(m_exact):.4f}")
print(f"Exact two-electron control energy = {e_two:.6f} eV")
print("Rigid lattice, K=0, U as input:")
print(f"  symmetric +U energy = {e_symmetric:.4f} eV")
print(f"  broken +U energy = {e_broken:.4f} eV")
print(f"  symmetric minus broken = {gain:.4f} eV")
print(f"  broken minus exact energy = {e_broken - e_exact:.4f} eV")
print(f"  imbalance |m| = {m_broken:.5f}")
print(f"  occupations = {(1+m_broken)/2:.5f}, {(1-m_broken)/2:.5f}")
print(f"  growth of small imbalance per cycle = {growth:.3f}")
print(f"  self-consistent level splitting = {split_scf:.4f} eV")
print(f"  level splitting at U=0.18 eV = {split_low:.4f} eV")
print("Sweep of U, K=0:")
for u in (0.1, 0.19, 0.21, 0.3, 0.5, 1.0):
    en, im = lowest(t, u)
    print(f"  U = {u:.2f} eV: |m| = {im:.4f}, E = {en:.5f} eV")
print("Sweep of K at the input U:")
for k in (0.0, 4.5, 4.7, 4.9, 5.0):
    en, im = lowest(t, U, K=k)
    print(f"  K = {k:.1f} eV: |m| = {im:.4f}, E = {en:.5f} eV")
print(f"Second f level: offset {D:.2f} eV, cross-hopping {cross:.2f} eV")
print(f"  response chi = {chi:.4f} 1/eV")
print(f"  threshold U with second level = {u_two_orbital:.4f} eV")
print(f"Threshold U at input temperature, canonical one electron, K=0 = {u_thermal:.5f} eV")
print(f"Relaxed lattice, no net +U: |m| = {m_lattice:.4f}")
print(f"Hop barrier, no net +U = {barrier_true:.4f} eV")
print(f"Net correction w = U-K = {w:.3f} eV")
print(f"Hop barrier with net correction = {barrier_u:.4f} eV")
print(f"Barrier error = {barrier_u - barrier_true:.4f} eV")
print("PASS")
```

Running it gives:

```
Input hopping t = 0.100 eV
Input Dudarev U = 5.000 eV
Input base curvature K (when included) = 4.500 eV
Input lattice relaxation EP = 1.000 eV
Input temperature = 300 K, kT = 0.02585 eV
Threshold U from energy curvature, K=0 = 0.2000 eV
Threshold U with K included = 4.7000 eV
Exact one-electron energy = -0.1000 eV
Exact one-electron |m| = 0.0000
Exact two-electron control energy = -0.007987 eV
Rigid lattice, K=0, U as input:
  symmetric +U energy = 1.1500 eV
  broken +U energy = -0.0020 eV
  symmetric minus broken = 1.1520 eV
  broken minus exact energy = 0.0980 eV
  imbalance |m| = 0.99920
  occupations = 0.99960, 0.00040
  growth of small imbalance per cycle = 25.000
  self-consistent level splitting = 5.0000 eV
  level splitting at U=0.18 eV = 0.2000 eV
Sweep of U, K=0:
  U = 0.10 eV: |m| = 0.0000, E = -0.07500 eV
  U = 0.19 eV: |m| = 0.0000, E = -0.05250 eV
  U = 0.21 eV: |m| = 0.3049, E = -0.04762 eV
  U = 0.30 eV: |m| = 0.7454, E = -0.03333 eV
  U = 0.50 eV: |m| = 0.9165, E = -0.02000 eV
  U = 1.00 eV: |m| = 0.9798, E = -0.01000 eV
Sweep of K at the input U:
  K = 0.0 eV: |m| = 0.9992, E = -0.00200 eV
  K = 4.5 eV: |m| = 0.9165, E = -0.02000 eV
  K = 4.7 eV: |m| = 0.7454, E = -0.03333 eV
  K = 4.9 eV: |m| = 0.0000, E = -0.07500 eV
  K = 5.0 eV: |m| = 0.0000, E = -0.10000 eV
Second f level: offset 0.30 eV, cross-hopping 0.10 eV
  response chi = 8.0209 1/eV
  threshold U with second level = 0.2493 eV
Threshold U at input temperature, canonical one electron, K=0 = 0.20017 eV
Relaxed lattice, no net +U: |m| = 0.9950
Hop barrier, no net +U = 0.4050 eV
Net correction w = U-K = 0.500 eV
Hop barrier with net correction = 0.4840 eV
Barrier error = 0.0790 eV
PASS
```
